# Resolving Two Interface-Trap Levels in the Conductance Method: test program

```python
"""
Result under test: two independent discrete interface-trap levels of equal
capacitance C give two maxima of Gp/omega if and only if their response times
differ by more than the factor 3 + 2 sqrt(2). For unequal capacitances this
factor is still necessary, but not sufficient.

Gp     parallel conductance of the traps, oxide capacitance removed
omega  angular frequency
tau    response time of a level; C its capacitance per area
a      half the natural logarithm of the ratio of response times
x      ln(omega * geometric mean of the response times)
half   half the level separation divided by kT, Fermi level midway
Rates in the dimensionless parts are in units of c*n_s, the capture
coefficient times the electron density at the surface.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

LOG_GRID = np.linspace(-12.0, 12.0, 12001)
CRITICAL = 3 + 2 * np.sqrt(2)


def loss(omega, taus, caps):
    """Gp/omega from the sum over levels."""
    return sum(c * omega * t / (1 + (omega * t) ** 2)
               for t, c in zip(taus, caps))


def maxima(y):
    """Indices of the interior local maxima of a sampled curve."""
    step = np.sign(np.diff(y))
    where = np.nonzero(step)[0]
    s = step[where]
    return where[1:][(s[:-1] > 0) & (s[1:] < 0)]


def count(ratio, cap_ratio=1.0):
    r = np.sqrt(ratio)
    return len(maxima(loss(np.exp(LOG_GRID), (1 / r, r), (1.0, cap_ratio))))


def bisect_count(two_peaks, one_peak, counter):
    """Border between a parameter with two maxima and one with one."""
    assert counter(two_peaks) == 2 and counter(one_peak) == 1
    for _ in range(40):
        middle = 0.5 * (two_peaks + one_peak)
        if counter(middle) == 2:
            two_peaks = middle
        else:
            one_peak = middle
    return 0.5 * (two_peaks + one_peak)


# --- threshold for equal capacitances, by counting maxima ---
threshold_numeric = bisect_count(30.0, 2.0, count)
assert abs(threshold_numeric - CRITICAL) < 1e-3

# --- shape of the curve exactly at threshold ---
mp.mp.dps = 40
a_crit = mp.log(1 + mp.sqrt(2))


def critical_curve(x):
    return (mp.sech(x + a_crit) + mp.sech(x - a_crit)) / 2


second = mp.diff(critical_curve, 0, 2)
fourth = mp.diff(critical_curve, 0, 4)
assert abs(second) < 1e-8
assert abs(fourth + 3 / mp.sqrt(2)) < 1e-6

# --- no capacitance ratio helps below threshold ---
for cap_ratio in np.logspace(-2, 2, 201):
    assert count(5.8, cap_ratio) == 1
    assert count(3.0, cap_ratio) == 1

# --- example parameters (rough typical values), lengths in cm ---
q = const.e
T = 300.0
kT = const.k * T / q                  # eV
separation = 0.16                     # eV
trap_density = 2e11                   # cm^-2, each level
cross_section = 1e-15                 # cm^2
velocity = 2e7                        # cm/s
doping = 1e16                         # cm^-3
bending = 0.25                        # V, depletion
oxide_nm = 10.0
n_i = 1e10                            # cm^-3
N_c = 2.8e19                          # cm^-3
eps0 = const.epsilon_0 / 100          # F/cm
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0

n_s = doping * np.exp(-bending / kT)
capture_rate = cross_section * velocity * n_s
fermi_depth = kT * np.log(N_c / n_s)
half = separation / (2 * kT)
offsets = np.array([half, -half])     # upper level, lower level
f0 = 1 / (1 + np.exp(offsets))
taus = f0 / capture_rate
caps = q * trap_density * f0 * (1 - f0) / kT
ratio = taus[1] / taus[0]
a = 0.5 * np.log(ratio)
C = caps[0]
assert abs(caps[1] / caps[0] - 1) < 1e-10
assert abs(ratio / np.exp(separation / (2 * kT)) - 1) < 1e-10

# --- small-signal loss against the nonlinear rate equation ---
omega_test = 1 / np.sqrt(f0[0] * f0[1])
period = 2 * np.pi / omega_test
amplitude = 0.01
worst_rate_error = 0.0
for e, f in zip(offsets, f0):
    def rate(t, y, e=e):
        drive = np.exp(amplitude * np.cos(omega_test * t))
        return drive * (1 - y) - np.exp(e) * y
    times = (20 + np.arange(200) / 200) * period
    run = solve_ivp(rate, (0, 21 * period), [f], t_eval=times,
                    rtol=1e-10, atol=1e-13)
    measured = 2 * np.mean(run.y[0] * np.sin(omega_test * times)) / amplitude
    predicted = loss(omega_test, [f], [f * (1 - f)])
    worst_rate_error = max(worst_rate_error, abs(measured / predicted - 1))
assert worst_rate_error < 1e-3

# --- peak positions, heights and dip against a numerical search ---
centre = 1 / np.sqrt(taus[0] * taus[1])
x_peak = np.arccosh(np.sinh(a))
height = 0.5 * C / np.tanh(a)
dip = C / np.cosh(a)
for low, high, sign in ((0.0, 4.0, 1), (-4.0, 0.0, -1)):
    found = minimize_scalar(
        lambda x: -loss(centre * np.exp(x), taus, caps) / C,
        bounds=(low, high), method="bounded", options={"xatol": 1e-9})
    assert abs(found.x - sign * x_peak) < 1e-5
    assert abs(-found.fun * C / height - 1) < 1e-9
assert abs(loss(centre, taus, caps) / dip - 1) < 1e-10
apparent_ratio = np.exp(2 * x_peak)

# --- allowed mismatch of the capacitances ---


def p(t):
    return np.tanh(t) / np.cosh(t)


y_fold = 0.5 * np.arccosh(np.cosh(2 * a) / 3)
mismatch = p(a - y_fold) / p(a + y_fold)
mismatch_numeric = bisect_count(1.0, 100.0, lambda k: count(ratio, k))
assert abs(mismatch_numeric / mismatch - 1) < 1e-3
assert count(ratio, 0.99 / mismatch) == 1
assert count(ratio, 1.01 / mismatch) == 2

# --- level separation and temperature at threshold ---
min_separation = 2 * kT * np.log(CRITICAL)
T_max = separation * q / (2 * const.k * np.log(CRITICAL))


def count_levels(half_gap, shift=0.0):
    """Maxima for two levels when the Fermi level is shifted by shift*kT."""
    e = np.array([half_gap, -half_gap])
    t = 1 / (np.exp(shift) + np.exp(e))
    c = 0.25 / np.cosh((e - shift) / 2) ** 2
    return len(maxima(loss(np.exp(LOG_GRID), t, c)))


assert count_levels(half * T / (0.99 * T_max)) == 2
assert count_levels(half * T / (1.01 * T_max)) == 1

# --- bias away from the midway point: first loss of the second maximum ---
bias_limits = []
for direction in (-1, 1):
    shift = 0.0
    while count_levels(half, direction * shift) == 2:
        shift += 0.005
        assert shift < 6
    bias_limits.append(direction * shift * kT * 1000)

# --- smearing by patches of surface potential or by level width ---
SMEAR_GRID = np.linspace(-9.0, 9.0, 2401)


def smeared(sigma, kind, points=401):
    """Gaussian average; sigma in kT. Result in units of q^2 N/kT."""
    omega = np.exp(SMEAR_GRID)
    shifts = np.linspace(-6, 6, points) * sigma
    weights = np.exp(-0.5 * (shifts / sigma) ** 2)
    weights /= weights.sum()
    total = np.zeros_like(omega)
    for e in offsets:
        for v, w in zip(shifts, weights):
            if kind == "width":
                speed, distance = 1 + np.exp(e + v), e + v
            else:
                speed = np.exp(v) + np.exp(e)
                distance = e if kind == "fixed" else e - v
            cap = 0.25 / np.cosh(distance / 2) ** 2
            total += w * loss(omega, [1 / speed], [cap])
    return total


plain = loss(np.exp(SMEAR_GRID), f0, f0 * (1 - f0))
assert np.max(np.abs(smeared(0.01, "patch") - plain)) < 1e-3 * plain.max()
fine, coarse = smeared(2.0, "patch", 801), smeared(2.0, "patch", 401)
assert np.max(np.abs(fine - coarse)) < 1e-5 * fine.max()


def describe(y, log_omega):
    """Maxima in kHz and the dip relative to the lower maximum."""
    top = maxima(y)
    freq = np.exp(log_omega[top]) * capture_rate / (2 * np.pi) / 1000
    text = f"{len(top)} max at " + ", ".join(f"{v:.2f}" for v in freq) + " kHz"
    if len(top) == 2:
        low = y[top[0]:top[1] + 1].min() / min(y[top])
        text += f", dip/lower max {low:.3f}"
    return text


# --- complete circuit with oxide and depletion capacitance ---
C_ox = eps_ox / (oxide_nm * 1e-7)
C_dep = np.sqrt(q * eps_si * doping / (2 * (bending - kT)))
omega = np.exp(SMEAR_GRID) * capture_rate
C_surface = C_dep + sum(c / (1 + 1j * omega * t) for t, c in zip(taus, caps))
Y = 1 / (1 / (1j * omega * C_ox) + 1 / (1j * omega * C_surface))
G_m, C_m = Y.real, Y.imag / omega
extracted = omega * G_m * C_ox**2 / (G_m**2 + omega**2 * (C_ox - C_m) ** 2)
direct = loss(omega, taus, caps)
assert np.max(np.abs(extracted - direct)) < 1e-8 * direct.max()

# --- minority carriers, for equal capture coefficients ---
p_s = n_i**2 / n_s
hole_share = p_s * (1 + np.exp(-offsets)) / (n_s * (1 + np.exp(offsets)))
field = (np.sqrt(2 * q * eps_si * doping * bending)
         + 2 * q * trap_density) / eps_ox / 1e6

print(f"Threshold ratio, formula: {CRITICAL:.5f}")
print(f"Threshold ratio, counted maxima: {threshold_numeric:.5f}")
print(f"Fourth derivative at threshold, units of C: {float(fourth):.4f}")
print(f"Largest relative error, rate equation test: {worst_rate_error:.1e}")
print(f"Temperature: {T:.0f} K; kT: {kT*1000:.3f} meV")
print(f"Doping: {doping:.1e} cm^-3; band bending: {bending:.2f} V")
print(f"Trap density, each level: {trap_density:.1e} cm^-2")
print(f"Cross section: {cross_section:.1e} cm^2; velocity: {velocity:.1e} cm/s")
print(f"Conduction-band density N_c: {N_c:.1e} cm^-3; n_i: {n_i:.1e} cm^-3")
print(f"Surface electron density: {n_s:.3e} cm^-3")
print(f"Capture rate c*n_s: {capture_rate:.4e} s^-1")
print(f"Fermi level below conduction band at surface: {fermi_depth:.3f} eV")
print(f"Level separation: {separation:.3f} eV")
print(f"Levels below conduction band: {fermi_depth-separation/2:.3f}, "
      f"{fermi_depth+separation/2:.3f} eV")
print(f"Occupations, upper and lower level: {f0[0]:.4f}, {f0[1]:.4f}")
print(f"Response times, upper and lower: {taus[0]*1e6:.3f}, "
      f"{taus[1]*1e6:.3f} us")
print(f"Ratio of response times: {ratio:.3f}; a: {a:.4f}")
print(f"sinh a: {np.sinh(a):.4f}; cosh a: {np.cosh(a):.4f}")
print(f"Capacitance of each level: {C*1e9:.3f} nF/cm^2")
print(f"Frequencies 1/(2 pi tau), lower and upper level: "
      f"{1/(2*np.pi*taus[1])/1000:.3f}, {1/(2*np.pi*taus[0])/1000:.3f} kHz")
print(f"Peak position x: {x_peak:.4f}")
print(f"Peak frequencies: {centre*np.exp(-x_peak)/(2*np.pi)/1000:.3f}, "
      f"{centre*np.exp(x_peak)/(2*np.pi)/1000:.3f} kHz")
print(f"Dip frequency: {centre/(2*np.pi)/1000:.3f} kHz")
print(f"Peak height: {height*1e9:.3f} nF/cm^2; dip: {dip*1e9:.3f} nF/cm^2")
print(f"Dip/peak: {dip/height:.4f}")
print(f"Ratio read directly from peaks: {apparent_ratio:.3f}")
print(f"Peak height over single-level height C/2: {2*height/C:.4f}")
print(f"Capacitance mismatch limit K, formula: {mismatch:.4f}")
print(f"Capacitance mismatch limit K, counted: {mismatch_numeric:.4f}")
print(f"Least separation for two maxima at 300 K: {min_separation*1000:.2f} meV")
print(f"Least separation in kT: {min_separation/kT:.4f}")
print(f"Highest temperature, Fermi level kept midway: {T_max:.1f} K")
print(f"Fermi-level shift limits: {bias_limits[0]:.1f}, "
      f"{bias_limits[1]:+.1f} meV")
for sigma in (1.0, 2.0):
    print(f"Potential spread {sigma*kT*1000:.1f} mV, local C: "
          + describe(smeared(sigma, "patch"), SMEAR_GRID))
    print(f"Potential spread {sigma*kT*1000:.1f} mV, fixed C: "
          + describe(smeared(sigma, "fixed"), SMEAR_GRID))
for width in (0.02, 0.04):
    print(f"Level width {width*1000:.0f} meV: "
          + describe(smeared(width / kT, "width"), SMEAR_GRID))
print(f"Oxide thickness: {oxide_nm:.0f} nm; C_ox: {C_ox*1e9:.1f} nF/cm^2")
print(f"Depletion capacitance: {C_dep*1e9:.2f} nF/cm^2")
print("Uncorrected Gm/omega: " + describe(G_m / omega, SMEAR_GRID))
print(f"Largest uncorrected Gm/omega: {np.max(G_m/omega)*1e9:.3f} nF/cm^2")
print(f"Hole/electron rate, upper and lower level: {hole_share[0]:.1e}, "
      f"{hole_share[1]:.1e}")
print(f"Oxide field, upper estimate: {field:.3f} MV/cm")
print(f"Surface electron density over N_c: {n_s/N_c:.1e}")
print("every check passed")
```

Printed output:

```
Threshold ratio, formula: 5.82843
Threshold ratio, counted maxima: 5.82844
Fourth derivative at threshold, units of C: -2.1213
Largest relative error, rate equation test: 1.2e-05
Temperature: 300 K; kT: 25.852 meV
Doping: 1.0e+16 cm^-3; band bending: 0.25 V
Trap density, each level: 2.0e+11 cm^-2
Cross section: 1.0e-15 cm^2; velocity: 2.0e+07 cm/s
Conduction-band density N_c: 2.8e+19 cm^-3; n_i: 1.0e+10 cm^-3
Surface electron density: 6.312e+11 cm^-3
Capture rate c*n_s: 1.2625e+04 s^-1
Fermi level below conduction band at surface: 0.455 eV
Level separation: 0.160 eV
Levels below conduction band: 0.375, 0.535 eV
Occupations, upper and lower level: 0.0433, 0.9567
Response times, upper and lower: 3.432, 75.778 us
Ratio of response times: 22.077; a: 1.5473
sinh a: 2.2429; cosh a: 2.4557
Capacitance of each level: 51.384 nF/cm^2
Frequencies 1/(2 pi tau), lower and upper level: 2.100, 46.368 kHz
Peak position x: 1.4470
Peak frequencies: 2.322, 41.946 kHz
Dip frequency: 9.868 kHz
Peak height: 28.130 nF/cm^2; dip: 20.924 nF/cm^2
Dip/peak: 0.7438
Ratio read directly from peaks: 18.067
Peak height over single-level height C/2: 1.0949
Capacitance mismatch limit K, formula: 2.8114
Capacitance mismatch limit K, counted: 2.8114
Least separation for two maxima at 300 K: 91.14 meV
Least separation in kT: 3.5255
Highest temperature, Fermi level kept midway: 526.7 K
Fermi-level shift limits: -29.3, +10.1 meV
Potential spread 25.9 mV, local C: 2 max at 1.12, 47.24 kHz, dip/lower max 0.750
Potential spread 25.9 mV, fixed C: 2 max at 3.22, 40.97 kHz, dip/lower max 0.984
Potential spread 51.7 mV, local C: 2 max at 0.39, 59.16 kHz, dip/lower max 0.556
Potential spread 51.7 mV, fixed C: 1 max at 43.83 kHz
Level width 20 meV: 2 max at 2.73, 14.34 kHz, dip/lower max 1.000
Level width 40 meV: 1 max at 3.74 kHz
Oxide thickness: 10 nm; C_ox: 345.3 nF/cm^2
Depletion capacitance: 60.85 nF/cm^2
Uncorrected Gm/omega: 2 max at 2.67, 48.32 kHz, dip/lower max 0.815
Largest uncorrected Gm/omega: 17.843 nF/cm^2
Hole/electron rate, upper and lower level: 1.1e-05, 5.5e-03
Oxide field, upper estimate: 0.269 MV/cm
Surface electron density over N_c: 2.3e-08
every check passed
```
